# Evanescent Wavevector Loop and Midgap Decay in a Symmetric Two-Band Model: a numerical check

```python
"""Evanescent loop of the symmetric two-band model.

Result under test: for H(k) = hv*k*sx + (gap/2)*sz, with edge mass m,
  kappa(E) = sqrt(2 m/(hbar^2 gap)) * sqrt(gap^2/4 - E^2),
  largest at midgap (E = 0), where kappa_max = sqrt(m*gap/2)/hbar.
Symbols: E energy from midgap (eV); gap (eV); hv = hbar*velocity (eV nm);
k, kappa wavevector and amplitude decay constant (1/nm);
masses in units of the free-electron mass; force = q*field (eV/nm).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar

# hbar^2/(2 m0) in eV nm^2
C0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
KB = const.k / const.e
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.array([[1, 0], [0, -1]], complex)
ONE = np.eye(2)


def bloch(k, gap, hv):
    return hv * k * SX + gap / 2 * SZ


def edge_masses(ham, k0=0.0, h=0.005):
    """Conduction and valence masses from finite differences."""
    lo, mid, hi = [np.linalg.eigvalsh(ham(k0 + s * h)) for s in (-1, 0, 1)]
    curvature = (lo - 2 * mid + hi) / h**2
    return 2 * C0 / curvature[1], -2 * C0 / curvature[0]


def decay_numeric(E, gap, hv, kt=0.0):
    """Growth exponent of the first-order differential equation."""
    matrix = (1j / hv) * SX @ (E * ONE - gap / 2 * SZ - hv * kt * SY)
    return np.max(np.linalg.eigvals(matrix).real)


def kappa_formula(E, gap, mass):
    return np.sqrt(mass / (C0 * gap) * (gap**2 / 4 - E**2))


def kappa_max_formula(gap, mass):
    return np.sqrt(mass * gap / (4 * C0))


def exponent_formula(gap, mass, force):
    return np.pi * gap * kappa_max_formula(gap, mass) / (2 * force)


# Example inputs: rough values in the regime of GaN along the c axis
GAP, MASS = 3.4, 0.20
FIELD = 3.0            # MV/cm
FORCE = FIELD * 0.1    # eV/nm
T_ROOM, T_USE = 300.0, 423.0
GAP_SLOPE = -0.5e-3    # eV/K
SPLITTING = 0.03       # eV, valence-edge splitting
PERIOD = 0.52          # nm, full c-axis period
LAYER = 2.0            # nm
HEAVY = 1.0            # severe coupled valence mass
HV = np.sqrt(GAP * C0 / MASS)
KMAX = kappa_max_formula(GAP, MASS)

# Masses, loop and position of the maximum, for several models
for gap, hv in ((GAP, HV), (1.1, 0.6), (5.5, 1.3)):
    mc, mv = edge_masses(lambda k: bloch(k, gap, hv))
    assert abs(mc / mv - 1) < 1e-6
    for fraction in (-0.8, -0.3, 0.0, 0.5, 0.9):
        E = fraction * gap / 2
        assert np.isclose(decay_numeric(E, gap, hv),
                          kappa_formula(E, gap, mc), rtol=2e-5)
    peak = minimize_scalar(lambda E: -decay_numeric(E, gap, hv),
                           bounds=(-0.45 * gap, 0.4 * gap),
                           method="bounded", options={"xatol": 1e-8})
    assert abs(peak.x) < 1e-4 * gap
    assert np.isclose(-peak.fun, kappa_max_formula(gap, mc), rtol=2e-5)
mass_fd = edge_masses(lambda k: bloch(k, GAP, HV))[0]
assert np.isclose(mass_fd, MASS, rtol=2e-5)

# Near an edge the loop must approach the one-band parabola
near = 1e-3 * GAP
assert np.isclose(decay_numeric(GAP / 2 - near, GAP, HV),
                  np.sqrt(MASS * near / C0), rtol=1e-3)

# Branch point: defective matrix, and exchange of energies on one circuit
h_branch = bloch(1j * KMAX, GAP, HV)
assert np.max(abs(h_branch @ h_branch)) < 1e-12
assert np.max(abs(h_branch)) > 1
followed = None
for angle in np.linspace(0, 2 * np.pi, 401):
    k = 1j * KMAX + 0.3 * KMAX * np.exp(1j * angle)
    values = np.linalg.eigvals(bloch(k, GAP, HV))
    if followed is None:
        followed = start = values[0]
    else:
        followed = values[np.argmin(abs(values - followed))]
assert abs(followed + start) < 1e-8 and abs(start) > 0.1

# Transverse wavevector adds in quadrature
for E, kt in ((0.0, 0.4), (0.7, 1.1)):
    assert np.isclose(decay_numeric(E, GAP, HV, kt),
                      np.hypot(kappa_formula(E, GAP, MASS), kt), rtol=1e-9)

# Area under the loop, by Gauss quadrature of the numerical exponents
nodes, weights = np.polynomial.legendre.leggauss(40)
theta = np.pi * (nodes + 1) / 2
area = sum(w * np.pi / 2 * GAP / 2 * np.sin(t)
           * decay_numeric(-GAP / 2 * np.cos(t), GAP, HV)
           for t, w in zip(theta, weights))
assert np.isclose(2 * area / FORCE, exponent_formula(GAP, MASS, FORCE),
                  rtol=1e-6)


def interband_probability(force):
    """Drive k through the gap; start in lower band, end in upper band."""
    k_end = 30 * KMAX
    lower = np.linalg.eigh(bloch(-k_end, GAP, HV))[1][:, 0]
    upper = np.linalg.eigh(bloch(k_end, GAP, HV))[1][:, 1]
    run = solve_ivp(lambda k, y: -1j / force * (bloch(k, GAP, HV) @ y),
                    (-k_end, k_end), lower.astype(complex),
                    method="DOP853", rtol=1e-9, atol=1e-11)
    return abs(np.vdot(upper, run.y[:, -1]))**2


strong_results = []
for target in (2.0, 4.0):
    force = np.pi * GAP * KMAX / (2 * target)
    probability = interband_probability(force)
    predicted = np.exp(-exponent_formula(GAP, MASS, force))
    assert np.isclose(probability, predicted, rtol=2e-3)
    strong_results.append((force * 10, probability, predicted))


# Lattice chain with the same gap and edge mass
def chain_hoppings(period):
    mean = np.sqrt((HV / period)**2 + GAP**2 / 16)
    return mean + GAP / 4, mean - GAP / 4


def chain_decay(E, period, cells):
    """Decay constant from the Green function of a finite chain."""
    t1, t2 = chain_hoppings(period)
    bonds = np.full(2 * cells - 1, t2)
    bonds[::2] = t1
    ham = np.diag(bonds, 1) + np.diag(bonds, -1)
    source = np.zeros(2 * cells)
    middle = cells // 2
    source[2 * middle] = 1
    green = np.linalg.solve(E * np.eye(2 * cells) - ham, source)
    first, last = green[2 * (middle + 2) + 1], green[2 * (middle + 10) + 1]
    return np.log(abs(first / last)) / (8 * period)


def chain_formula(E, period):
    return 2 / period * np.arcsinh(kappa_formula(E, GAP, MASS) * period / 2)


def chain_bloch(k, period):
    t1, t2 = chain_hoppings(period)
    f = t1 + t2 * np.exp(-1j * k * period)
    return np.array([[0, f], [np.conj(f), 0]])


chain_mass = edge_masses(lambda k: chain_bloch(k, PERIOD), np.pi / PERIOD)[0]
assert np.isclose(chain_mass, MASS, rtol=1e-4)
for E in (0.0, 0.5 * GAP / 2):
    assert np.isclose(chain_decay(E, PERIOD, 120),
                      chain_formula(E, PERIOD), rtol=1e-6)
miss_coarse = 1 - chain_decay(0.0, 0.10, 400) / KMAX
miss_fine = 1 - chain_decay(0.0, 0.05, 600) / KMAX
assert 0 < miss_fine < 1e-3
assert abs(miss_coarse / miss_fine - 4) < 0.1


# Unequal masses: energy e measured here from the valence edge
def unequal_parameters(mc, mv):
    A = C0
    P2 = GAP * C0 * (1 / mc - 1)
    return A, P2 / GAP - C0 / mv, P2


def unequal_kappa(e, mc, mv):
    A, B, P2 = unequal_parameters(mc, mv)
    b = A * e + B * (e - GAP) + P2
    c = e * (GAP - e)
    return np.sqrt(2 * c / (b + np.sqrt(b * b + 4 * A * B * c)))


def unequal_bloch(k, mc, mv):
    A, B, P2 = unequal_parameters(mc, mv)
    P = np.sqrt(P2)
    return np.array([[GAP + A * k**2, P * k], [P * k, B * k**2]])


free_mv = 1 / (1 / MASS - 2)   # both diagonals carry hbar^2 k^2/(2 m0)
cases = (("equal masses, k^2 terms kept", MASS),
         ("free-electron term only", free_mv),
         ("severe heavy valence band", HEAVY))
case_results = []
for name, mv in cases:
    found = edge_masses(lambda k: unequal_bloch(k, MASS, mv))
    assert np.allclose(found, (MASS, mv), rtol=1e-3)
    for e in (0.2 * GAP, 0.5 * GAP, 0.8 * GAP):
        kap = unequal_kappa(e, MASS, mv)
        levels = np.linalg.eigvals(unequal_bloch(1j * kap, MASS, mv))
        assert np.min(abs(levels - e)) < 1e-9
    top = minimize_scalar(lambda e: -unequal_kappa(e, MASS, mv),
                          bounds=(0.01 * GAP, 0.99 * GAP), method="bounded")
    integral = quad(unequal_kappa, 0, GAP, args=(MASS, mv))[0]
    case_results.append((name, mv, -top.fun, top.x, 2 * integral / FORCE))
assert abs(case_results[2][3] - GAP / 2) > 0.05 * GAP

# Sizes of smaller neglected effects, as relative changes of kappa_max
hot_gap = GAP + GAP_SLOPE * (T_USE - T_ROOM)
hot_mass = edge_masses(lambda k: bloch(k, hot_gap, HV))[0]
hot_change = decay_numeric(0.0, hot_gap, HV) / KMAX - 1
kt_thermal = np.sqrt(MASS * KB * T_USE / C0)
kt_change = decay_numeric(0.0, GAP, HV, kt_thermal) / KMAX - 1
mass_change = kappa_max_formula(GAP, 1.1 * MASS) / KMAX - 1
split_change = kappa_max_formula(GAP + SPLITTING, MASS) / KMAX - 1
lattice_change = chain_decay(0.0, PERIOD, 120) / KMAX - 1

exponent = exponent_formula(GAP, MASS, FORCE)
print("INPUTS (rough, GaN-like, c axis)")
print(f"gap = {GAP:.2f} eV; edge mass = {MASS:.2f} m0")
print(f"field = {FIELD:.1f} MV/cm; temperature of use = {T_USE:.0f} K")
print(f"gap slope = {GAP_SLOPE*1e3:.1f} meV/K from {T_ROOM:.0f} K")
print(f"valence splitting = {SPLITTING:.2f} eV; period = {PERIOD:.2f} nm")
print("LOOP")
print(f"hbar^2/(2 m0) = {C0:.5f} eV nm^2")
print(f"hbar v = {HV:.4f} eV nm")
print(f"velocity v = {HV*1e-9*const.e/const.hbar:.3e} m/s")
print(f"edge mass from finite differences = {mass_fd:.5f} m0")
print("energy above valence edge (eV), kappa (1/nm):")
for part in (0.05, 0.10, 0.25, 0.50, 0.75, 0.90, 0.95):
    print(f"  {part*GAP:.2f}  {decay_numeric((part-0.5)*GAP, GAP, HV):.3f}")
print(f"kappa_max = {KMAX:.4f} 1/nm = {KMAX*1e7:.3e} 1/cm")
print(f"one-band parabola at midgap = {np.sqrt(MASS*GAP/2/C0):.4f} 1/nm")
print(f"amplitude decay length = {1/KMAX:.3f} nm")
print(f"density decay length = {1/(2*KMAX):.3f} nm")
print(f"density factor through {LAYER:.1f} nm = {np.exp(-2*KMAX*LAYER):.2e}")
print("TUNNELLING ACROSS THE GAP")
print(f"tunnelling distance = {GAP/FORCE:.2f} nm")
print(f"exponent = {exponent:.2f}; probability = {np.exp(-exponent):.2e}")
print(f"energy drop over 1/kappa_max = {FORCE/KMAX:.3f} eV")
print("strong-field test: field (MV/cm), computed, formula:")
for field, computed, predicted in strong_results:
    print(f"  {field:.1f}  {computed:.5f}  {predicted:.5f}")
print("UNEQUAL MASSES AND k^2 TERMS")
for name, mv, top, place, expo in case_results:
    print(f"{name}: valence mass = {mv:.3f} m0")
    print(f"  max kappa = {top:.3f} 1/nm ({100*(top/KMAX-1):+.1f} %)")
    print(f"  at {place:.2f} eV above valence edge; exponent = {expo:.2f}")
print("OTHER CHANGES OF kappa_max")
print(f"mass larger by 10 %: {100*mass_change:+.1f} %")
print(f"gap at {T_USE:.0f} K = {hot_gap:.3f} eV, mass = {hot_mass:.4f} m0")
print(f"heating at fixed v: {100*hot_change:+.1f} %")
print(f"valence splitting at fixed mass: {100*split_change:+.1f} %")
print(f"thermal transverse k = {kt_thermal:.3f} 1/nm: {100*kt_change:+.1f} %")
print(f"lattice chain, full period: {100*lattice_change:+.1f} %")
print(f"lattice miss at 0.10 and 0.05 nm: {miss_coarse:.2e}, {miss_fine:.2e}")
print("no test failed")
```

It prints:

```
INPUTS (rough, GaN-like, c axis)
gap = 3.40 eV; edge mass = 0.20 m0
field = 3.0 MV/cm; temperature of use = 423 K
gap slope = -0.5 meV/K from 300 K
valence splitting = 0.03 eV; period = 0.52 nm
LOOP
hbar^2/(2 m0) = 0.03810 eV nm^2
hbar v = 0.8048 eV nm
velocity v = 1.223e+06 m/s
edge mass from finite differences = 0.20000 m0
energy above valence edge (eV), kappa (1/nm):
  0.17  0.921
  0.34  1.267
  0.85  1.829
  1.70  2.112
  2.55  1.829
  3.06  1.267
  3.23  0.921
kappa_max = 2.1123 1/nm = 2.112e+07 1/cm
one-band parabola at midgap = 2.9873 1/nm
amplitude decay length = 0.473 nm
density decay length = 0.237 nm
density factor through 2.0 nm = 2.14e-04
TUNNELLING ACROSS THE GAP
tunnelling distance = 11.33 nm
exponent = 37.60; probability = 4.66e-17
energy drop over 1/kappa_max = 0.142 eV
strong-field test: field (MV/cm), computed, formula:
  56.4  0.13532  0.13534
  28.2  0.01832  0.01832
UNEQUAL MASSES AND k^2 TERMS
equal masses, k^2 terms kept: valence mass = 0.200 m0
  max kappa = 2.123 1/nm (+0.5 %)
  at 1.70 eV above valence edge; exponent = 37.75
free-electron term only: valence mass = 0.333 m0
  max kappa = 2.362 1/nm (+11.8 %)
  at 1.49 eV above valence edge; exponent = 42.04
severe heavy valence band: valence mass = 1.000 m0
  max kappa = 2.767 1/nm (+31.0 %)
  at 1.12 eV above valence edge; exponent = 49.07
OTHER CHANGES OF kappa_max
mass larger by 10 %: +4.9 %
gap at 423 K = 3.338 eV, mass = 0.1964 m0
heating at fixed v: -1.8 %
valence splitting at fixed mass: +0.4 %
thermal transverse k = 0.437 1/nm: +2.1 %
lattice chain, full period: -4.4 %
lattice miss at 0.10 and 0.05 nm: 1.85e-03, 4.64e-04
no test failed
```
